# Linewidth of a strong grating with a central quarter-wave shift: a program that tests the result

```python
"""
Result under test: a lossless grating with a central quarter-wave shift has
the transmission full width at half maximum (angular frequency)
    width = 4 * kappa * v_g * exp(-kappa * L),   kappa * L >> 1.
kappa: coupling of forward and backward amplitudes per length
L: total grating length; v_g: group velocity without Bragg coupling
detuning: (angular frequency - Bragg frequency) / v_g
alpha: power loss per length. Example lengths are in nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, newton


def propagator(detuning, kappa, length):
    generator = np.array([[1j * detuning, 1j * kappa],
                          [-1j * kappa, -1j * detuning]])
    return expm(generator * length)


def grating_matrix(detuning, kappa, length, alpha=0.0, offset=0.0,
                   mismatch=0.0, shift_phase=np.pi / 2):
    """offset moves the shift; mismatch detunes the halves oppositely."""
    lossy = detuning + 0.5j * alpha
    left = propagator(lossy + mismatch, kappa, length / 2 + offset)
    right = propagator(lossy - mismatch, kappa, length / 2 - offset)
    jump = np.diag([np.exp(1j * shift_phase), np.exp(-1j * shift_phase)])
    return right @ jump @ left


def transmission(detuning, kappa, length, **options):
    matrix = grating_matrix(detuning, kappa, length, **options)
    return abs(1 / matrix[1, 1])**2


def full_width(spectrum, first_step):
    """Width of a symmetric peak centred at zero."""
    half_peak = spectrum(0.0) / 2
    upper = first_step
    while spectrum(upper) > half_peak:
        upper *= 1.3
    root = brentq(lambda x: spectrum(x) - half_peak, upper / 1.3, upper,
                  xtol=1e-13 * upper, rtol=1e-13)
    return 2 * root


def grating_width(kappa, length, **options):
    return full_width(lambda d: transmission(d, kappa, length, **options),
                      1e-6 * kappa)


# Closed transmission law against matrix exponentials, inside and outside
# the stop band.
for test_length in (2.0, 5.0):
    for detuning in (0.003, 0.2, 0.8, 1.7):
        gamma = np.sqrt(complex(1 - detuning**2))
        term = 2 * detuning * np.sinh(gamma * test_length / 2)**2 / gamma**2
        closed = 1 / (1 + abs(term)**2)
        numeric = transmission(detuning, 1.0, test_length)
        assert abs(closed - numeric) < 1e-10

# Approach to the asymptotic linewidth, including the first correction.
width_rows = []
for strength in (3.0, 5.0, 6.0, 7.0, 8.0):
    small = np.exp(-strength)
    ratio = grating_width(1.0, strength) / (4 * small)
    width_rows.append((strength, ratio))
    if strength >= 5:
        assert abs(ratio - 1 - 2 * small) < 2.4 * strength * small**2

# Without the central shift there is no transmission peak at the centre.
unshifted = transmission(0.0, 1.0, 5.0, shift_phase=0.0)
assert abs(unshifted * np.cosh(5.0)**2 - 1) < 1e-8
assert abs(transmission(0.0, 1.0, 5.0) - 1) < 1e-9

# Stored energy and the complex resonance give the same linewidth.
strength = 7.0
small = np.exp(-strength)
spectral_width = grating_width(1.0, strength)
matrix = grating_matrix(0.0, 1.0, strength)
entrance = np.array([1.0, -matrix[1, 0] / matrix[1, 1]])
centre = np.diag([1j, -1j]) @ propagator(0, 1, strength / 2) @ entrance


def wave_energy(z, start):
    return np.sum(abs(propagator(0.0, 1.0, z) @ start)**2)


stored = sum(quad(wave_energy, 0, strength / 2, args=(start,))[0]
             for start in (entrance, centre))
energy_width = 2 * transmission(0.0, 1.0, strength) / stored
assert abs(energy_width / spectral_width - 1) < 3 * small
pole = newton(lambda d: grating_matrix(d, 1.0, strength)[1, 1],
              -0.6j * spectral_width, x1=-0.55j * spectral_width, tol=1e-13)
pole_width = -2 * pole.imag
assert abs(pole_width / spectral_width - 1) < 3 * small

# A displaced shift broadens the line and lowers its peak.
displacement = 0.3
displaced_peak = transmission(0.0, 1.0, 8.0, offset=displacement)
displaced_ratio = (grating_width(1.0, 8.0, offset=displacement)
                   / grating_width(1.0, 8.0))
assert abs(displaced_peak * np.cosh(2 * displacement)**2 - 1) < 1e-8
assert abs(displaced_ratio / np.cosh(2 * displacement) - 1) < 0.005


# Independent wave calculation: actual quarter-wave dielectric layers.
def layer_transmission(relative_detuning, log_contrast, periods, slope=0.0):
    """slope is group index / phase index - 1 at the Bragg frequency."""
    index_scale = 1 + slope * relative_detuning
    phase = np.pi / 2 * (1 + relative_detuning) * index_scale
    low, high = 2.0, 2.0 * np.exp(log_contrast)
    outside = np.sqrt(low * high)

    def layer(index):
        n = index * index_scale
        return np.array([[np.cos(phase), 1j * np.sin(phase) / n],
                         [1j * n * np.sin(phase), np.cos(phase)]])

    high_layer, low_layer = layer(high), layer(low)
    stack = (np.linalg.matrix_power(high_layer @ low_layer, periods)
             @ np.linalg.matrix_power(low_layer @ high_layer, periods))
    denominator = (outside * stack[0, 0] + outside**2 * stack[0, 1]
                   + stack[1, 0] + outside * stack[1, 1])
    return abs(2 * outside / denominator)**2


layer_rows = []
for log_contrast, periods in ((0.8, 5), (0.4, 10), (0.2, 20)):
    measured = full_width(
        lambda d: layer_transmission(d, log_contrast, periods), 1e-7)
    predicted = 4 * log_contrast / np.pi * np.exp(-2 * periods * log_contrast)
    layer_rows.append((log_contrast, measured / predicted))
layer_errors = [abs(row[1] - 1) for row in layer_rows]
assert layer_errors[0] > layer_errors[1] > layer_errors[2]
assert layer_errors[2] < 0.01
dispersive = full_width(
    lambda d: layer_transmission(d, 0.2, 20, slope=0.75), 1e-7)
dispersion_ratio = dispersive / measured
assert abs(dispersion_ratio * 1.75 - 1) < 0.005

# Worked example: rough typical values for a silicon-photonics waveguide.
wavelength = 1550.0
effective_index, group_index = 2.4, 4.2
kappa, length = 2.0e-5, 250000.0
hbar_c = const.hbar * const.c / const.e * 1e9
photon_energy = 2 * np.pi * hbar_c / wavelength
hbar_vg = hbar_c / group_index
period = wavelength / (2 * effective_index)
ideal_width = 4 * kappa * hbar_vg * np.exp(-kappa * length)
coupled_width = hbar_vg * grating_width(kappa, length)
assert abs(coupled_width / ideal_width - 1) < 0.02
lifetime_ps = const.hbar / (ideal_width * const.e) * 1e12

# Propagation loss.
loss_db_cm = 2.0
alpha = loss_db_cm * np.log(10) / 10 / 1e7
loss_width = hbar_vg * alpha
lossy_width = hbar_vg * grating_width(kappa, length, alpha=alpha)
lossy_peak = transmission(0.0, kappa, length, alpha=alpha)
assert abs(lossy_width / (ideal_width + loss_width) - 1) < 0.02
assert abs(lossy_peak * (1 + loss_width / ideal_width)**2 - 1) < 0.02
lossy_matrix = grating_matrix(0.0, kappa, length, alpha=alpha)
lossy_reflection = abs(lossy_matrix[1, 0] / lossy_matrix[1, 1])**2
lost_fraction = 1 - lossy_peak - lossy_reflection

# Thermal drift and an index difference between the two halves.
thermo_optic = 2.0e-4
thermal_shift = photon_energy * thermo_optic / group_index
index_difference = 2.0e-3
half_detuning = np.pi * index_difference / wavelength
mismatch_ratio = (grating_width(kappa, length, mismatch=half_detuning)
                  * hbar_vg / coupled_width)
mismatch_peak = transmission(0.0, kappa, length, mismatch=half_detuning)
assert abs(mismatch_peak - 1) < 1e-8

# Group-velocity dispersion across half the stop band.
dispersion_ps2_m = 2.0
velocity_si = const.c / group_index
velocity_change = dispersion_ps2_m * 1e-24 * velocity_si**2 * kappa * 1e9

# Rough estimates of nonlinear loss and heating at a low probe power.
# The two-photon width takes the central power along the whole grating and
# omits the group-index enhancement of the absorption.
probe_mw, mode_area = 0.01, 1.0e5
two_photon_nm_w, thermal_resistance = 8.0e-3, 1.0e4
build_up = np.sum(abs(propagator(0.0, kappa, length / 2)[0, 0])**2)
two_photon_width = (3 * two_photon_nm_w * probe_mw * 1e-3 * build_up
                    / mode_area * hbar_vg)
self_heating = lost_fraction * probe_mw * 1e-3 * thermal_resistance
heating_shift = self_heating * thermal_shift

print("TESTS (dimensionless)")
for strength_value, ratio in width_rows:
    print(f"kappa L = {strength_value:.0f}: coupled/asymptotic width {ratio:.6f}")
for contrast, ratio in layer_rows:
    print(f"layers, kappa period = {contrast:.1f}: width/formula {ratio:.5f}")
print(f"layers: width ratio for group/phase index 1.75: {dispersion_ratio:.5f}")
print(f"stored-energy/spectral width, kappa L = 7: {energy_width/spectral_width:.6f}")
print(f"complex-root/spectral width, kappa L = 7: {pole_width/spectral_width:.6f}")
print(f"unshifted centre transmission, kappa L = 5: {unshifted:.4e}")
print(f"shift displaced by 0.3/kappa: peak {displaced_peak:.4f}")
print(f"same displacement, kappa L = 8: width ratio {displaced_ratio:.4f}")
print("EXAMPLE")
print(f"wavelength: {wavelength:.0f} nm")
print(f"photon energy: {photon_energy:.5f} eV")
print(f"effective index: {effective_index:.1f}; group index: {group_index:.1f}")
print(f"coupling: {kappa:.1e} 1/nm; length: {length:.0f} nm")
print(f"kappa L: {kappa*length:.2f}; exp(-kappa L): {np.exp(-kappa*length):.6f}")
print(f"grating period: {period:.1f} nm; kappa period: {kappa*period:.5f}")
print(f"hbar times group velocity: {hbar_vg:.4f} eV nm")
print(f"asymptotic linewidth: {ideal_width:.4e} eV")
print(f"coupled-wave linewidth: {coupled_width:.4e} eV")
print(f"asymptotic wavelength width: {wavelength*ideal_width/photon_energy:.5f} nm")
print(f"quality factor: {photon_energy/ideal_width:.0f}")
print(f"energy lifetime: {lifetime_ps:.2f} ps")
print("NEGLECTED EFFECTS (rough coefficients)")
print(f"power loss: {loss_db_cm:.1f} dB/cm = {alpha:.3e} 1/nm")
print(f"added loss width: {loss_width:.3e} eV")
print(f"width with loss: {lossy_width:.4e} eV; peak: {lossy_peak:.4f}")
print(f"thermo-optic coefficient: {thermo_optic:.1e} 1/K")
print(f"downward thermal line shift: {thermal_shift:.3e} eV/K")
print(f"thermal shift/ideal width: {thermal_shift/ideal_width:.2f} 1/K")
print(f"index difference of halves: {index_difference:.1e}")
print(f"resulting width ratio: {mismatch_ratio:.4f}; peak: {mismatch_peak:.4f}")
print(f"group-velocity dispersion magnitude: {dispersion_ps2_m:.1f} ps2/m")
print(f"relative velocity change, half stop band: {velocity_change:.2e}")
print(f"probe power: {probe_mw:.2f} mW; mode area: {mode_area:.1e} nm2")
print(f"central forward-power build-up, no loss: {build_up:.2f}")
print(f"two-photon coefficient: {two_photon_nm_w:.1e} nm/W")
print(f"two-photon width, rough estimate: {two_photon_width:.2e} eV")
print(f"fraction of input power lost: {lost_fraction:.4f}")
print(f"thermal resistance: {thermal_resistance:.1e} K/W")
print(f"self-heating if all lost power is absorbed: {self_heating:.4f} K")
print(f"self-heating shift/ideal width: {heating_shift/ideal_width:.4f}")
print("all assertions hold")
```

Printed output:

```
TESTS (dimensionless)
kappa L = 3: coupled/asymptotic width 1.116577
kappa L = 5: coupled/asymptotic width 1.013904
kappa L = 6: coupled/asymptotic width 1.005026
kappa L = 7: coupled/asymptotic width 1.001835
kappa L = 8: coupled/asymptotic width 1.000673
layers, kappa period = 0.8: width/formula 1.02757
layers, kappa period = 0.4: width/formula 1.00736
layers, kappa period = 0.2: width/formula 1.00234
layers: width ratio for group/phase index 1.75: 0.57141
stored-energy/spectral width, kappa L = 7: 0.998170
complex-root/spectral width, kappa L = 7: 0.999983
unshifted centre transmission, kappa L = 5: 1.8158e-04
shift displaced by 0.3/kappa: peak 0.7116
same displacement, kappa L = 8: width ratio 1.1856
EXAMPLE
wavelength: 1550 nm
photon energy: 0.79990 eV
effective index: 2.4; group index: 4.2
coupling: 2.0e-05 1/nm; length: 250000 nm
kappa L: 5.00; exp(-kappa L): 0.006738
grating period: 322.9 nm; kappa period: 0.00646
hbar times group velocity: 46.9826 eV nm
asymptotic linewidth: 2.5325e-05 eV
coupled-wave linewidth: 2.5677e-05 eV
asymptotic wavelength width: 0.04907 nm
quality factor: 31585
energy lifetime: 25.99 ps
NEGLECTED EFFECTS (rough coefficients)
power loss: 2.0 dB/cm = 4.605e-08 1/nm
added loss width: 2.164e-06 eV
width with loss: 2.7845e-05 eV; peak: 0.8486
thermo-optic coefficient: 2.0e-04 1/K
downward thermal line shift: 3.809e-05 eV/K
thermal shift/ideal width: 1.50 1/K
index difference of halves: 2.0e-03
resulting width ratio: 1.0458; peak: 1.0000
group-velocity dispersion magnitude: 2.0 ps2/m
relative velocity change, half stop band: 2.04e-04
probe power: 0.01 mW; mode area: 1.0e+05 nm2
central forward-power build-up, no loss: 37.60
two-photon coefficient: 8.0e-03 nm/W
two-photon width, rough estimate: 4.24e-09 eV
fraction of input power lost: 0.1453
thermal resistance: 1.0e+04 K/W
self-heating if all lost power is absorbed: 0.0145 K
self-heating shift/ideal width: 0.0219
all assertions hold
```
